# Susceptibilities of the two phases at first-order ferroelectric coexistence: verification in Python

```python
"""
Result under test: for F(P) = a P^2/2 - b P^4/4 + c P^6/6 (b, c > 0), at
first-order coexistence of P = 0 and P = +-P0, the zero-field susceptibility
of the paraelectric phase is exactly four times that of the polar phase.
P: switchable polarization (C/m^2); E = dF/dP: field in the film (V/m);
chi = (dP/dE)/eps0; a, b, c: Landau coefficients in SI units.
An optional term + d8 P^8/8 serves to show where the factor four stops holding.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0 as eps0, k as kB, e as qe
from scipy.optimize import brentq, minimize_scalar


def energy(P, a, b, c, d8=0.0):
    return a*P**2/2 - b*P**4/4 + c*P**6/6 + d8*P**8/8


def field(P, a, b, c, d8=0.0):
    return a*P - b*P**3 + c*P**5 + d8*P**7


def find_coexistence(b, c, d8=0.0):
    """Largest a for which some polar state costs no energy, by search."""
    top = 1.5*np.sqrt(b/c)
    scale = b*b/c
    res = minimize_scalar(
        lambda P: -(b*P**2/2 - c*P**4/3 - d8*P**6/4)/scale,
        bounds=(0, top), method="bounded", options={"xatol": 1e-10*top})
    return -res.fun*scale, res.x


def solve_P(E, phase, Pref, coeffs):
    lo, hi = (-0.3, 0.3) if phase == "para" else (0.85, 1.2)
    return brentq(lambda P: field(P, *coeffs) - E, lo*Pref, hi*Pref,
                  xtol=1e-17, rtol=1e-15)


def slope(phase, Pref, coeffs, dE, bias=0.0):
    """dP/dE from two solved points on the P(E) curve."""
    return (solve_P(bias + dE, phase, Pref, coeffs)
            - solve_P(bias - dE, phase, Pref, coeffs))/(2*dE)


def response_ratio(Pref, coeffs, dE, bias=0.0):
    return (slope("para", Pref, coeffs, dE, bias)
            / slope("polar", Pref, coeffs, dE, bias))


# --- Symbolic solution of the two coexistence conditions
A, B, C, X = sp.symbols("A B C X", positive=True)   # X = P0^2
Ps = sp.symbols("Ps", real=True)
sol = sp.solve([A/2 - B*X/4 + C*X**2/6, A - B*X + C*X**2], [A, X], dict=True)
assert len(sol) == 1
Fs = A*Ps**2/2 - B*Ps**4/4 + C*Ps**6/6
curv = sp.diff(Fs, Ps, 2)
curv_para = curv.subs(Ps, 0).subs(sol[0])
curv_polar = curv.subs(Ps, sp.sqrt(X)).subs(sol[0])
assert sp.simplify(curv_polar/curv_para - 4) == 0
product_form = C/6*Ps**2*(Ps**2 - X)**2
assert sp.simplify((Fs - product_form).subs(sol[0])) == 0

# --- Numerical search for coexistence and solved P(E), several b and c
for bt, ct in [(1.0, 1.0), (0.3, 2.0), (5.0, 0.7), (1.2e12, 4.0e13)]:
    at, Pt = find_coexistence(bt, ct)
    assert abs(at/(3*bt**2/(16*ct)) - 1) < 1e-10
    assert abs(Pt/np.sqrt(3*bt/(4*ct)) - 1) < 1e-6
    assert abs(response_ratio(Pt, (at, bt, ct), 1e-4*at*Pt) - 4) < 1e-5

# --- An eighth-order term changes the factor to 4(1+g)
g = 0.05
b8, c8, d8 = 4*(2 - g), 6*(1 - 2*g), 8*g
a8, P8 = find_coexistence(b8, c8, d8)
ratio8 = response_ratio(P8, (a8, b8, c8, d8), 1e-4*a8*P8)
assert abs(ratio8 - 4*(1 + g)) < 1e-5

# --- Worked example: round inputs, rough regime of Zr-rich (Hf,Zr)O2 films
b, c = 1.2e12, 4.0e13
Tc, a_slope = 360.0, 2.5e7          # K, V m/(C K)
eps_b, thick = 25.0, 10e-9          # background permittivity, film thickness
E_break = 4e8                       # V/m, rough breakdown field
MVcm = 1e8                          # V/m in one MV/cm
a_c = 3*b**2/(16*c)
P0 = np.sqrt(3*b/(4*c))
co = (a_c, b, c)
dE = 1e-4*a_c*P0
chi_para = slope("para", P0, co, dE)/eps0
chi_polar = slope("polar", P0, co, dE)/eps0
assert abs(chi_para*eps0*a_c - 1) < 1e-6
assert abs(chi_polar*eps0*4*a_c - 1) < 1e-6

# Barrier and stability limits: dense scan against the formulas
scan = np.linspace(0, P0, 200001)
barrier = energy(scan, *co).max()
P_barrier = scan[energy(scan, *co).argmax()]
assert abs(barrier/(2*a_c*P0**2/27) - 1) < 1e-8
assert abs(P_barrier/(P0/np.sqrt(3)) - 1) < 1e-4
E_up, E_down = field(scan, *co).max(), -field(scan, *co).min()
u_lim = np.sqrt((6 + np.array([-1, 1])*np.sqrt(21))/15)
E_lim = a_c*P0*(u_lim - 4*u_lim**3 + 3*u_lim**5)
assert abs(E_up/E_lim[0] - 1) < 1e-8 and abs(E_down/-E_lim[1] - 1) < 1e-8

# Temperature of use: solved response against the closed formula
T_use = [300.0, 350.0, 370.0]
ratio_T = []
for T in T_use:
    a = a_c + a_slope*(T - Tc)
    r = response_ratio(P0, (a, b, c), dE)
    root = np.sqrt(b*b - 4*a*c)
    assert abs(r/(2*(b + root)/(2*c)*root/a) - 1) < 1e-5
    assert abs(r - 4) > 0.1
    ratio_T.append(r)
T_low = Tc - a_c/a_slope
a_top = b*b/(4*c)
T_high = Tc + (a_top - a_c)/a_slope
for factor, expected in [(0.999, 4), (1.001, 0)]:
    z = np.roots([c, 0, -b, 0, factor*a_top])
    assert np.sum(np.abs(z.imag) < 1e-6) == expected

# Background permittivity, finite probe voltage, built-in field
eps_para, eps_polar = eps_b + chi_para, eps_b + chi_polar
cap_para, cap_polar = eps0*eps_para/thick, eps0*eps_polar/thick
V_probe, E_bias = 0.05, 0.5*MVcm
ratio_probe = response_ratio(P0, co, V_probe/thick)
ratio_bias = response_ratio(P0, co, dE, E_bias)

# Series oxide layer without compensating charge
t_ox, k_ox = 1e-9, 3.9


def layer_fields(V, P):
    """Film and oxide fields from voltage sum and continuous displacement."""
    return np.linalg.solve([[thick, t_ox], [eps_b, -k_ox]], [V, -P/eps0])


shift = t_ox/(eps0*(eps_b*t_ox + k_ox*thick))
E_film, E_ox = layer_fields(0.0, P0)
assert abs(-E_film/P0/shift - 1) < 1e-10
film = (a_c - shift, b, c)
stored = eps0/2*(eps_b*E_film**2*thick + k_ox*E_ox**2*t_ox)
assert abs(thick*energy(P0, *film) + stored) < 1e-9*stored


def stack_slope(lo, hi, dV=1e-3):
    P = [brentq(lambda x: field(x, *film) - layer_fields(V, x)[0],
                lo*P0, hi*P0, xtol=1e-17, rtol=1e-15) for V in (-dV, dV)]
    return (P[1] - P[0])/(2*dV)


ratio_stack = stack_slope(-0.3, 0.3)/stack_slope(0.85, 1.2)
assert abs(ratio_stack - 4) < 1e-5

# Uniform thermal fluctuation in one grain
volume = (10e-9)**3
rms_para = np.sqrt(kB*Tc/(volume*a_c))
barrier_kT = barrier*volume/(kB*Tc)

print(f"Input b = {b:.2e} V m^5/C^3")
print(f"Input c = {c:.2e} V m^9/C^5")
print(f"Input coexistence temperature = {Tc:.0f} K")
print(f"Input slope da/dT = {a_slope:.2e} V m/(C K)")
print(f"Input film thickness = {thick*1e9:.0f} nm")
print(f"Input background permittivity = {eps_b:.0f} (relative)")
print(f"a at coexistence = {a_c:.3e} V m/C")
print(f"Polar curvature F'' = {1/(eps0*chi_polar):.3e} V m/C")
print(f"Spontaneous polarization P0 = {P0*100:.2f} uC/cm2")
print(f"Spontaneous polarization P0 = {P0:.4f} C/m2")
print(f"chi paraelectric = {chi_para:.3f} (dimensionless)")
print(f"chi polar = {chi_polar:.3f} (dimensionless)")
print(f"chi ratio from solved P(E) = {chi_para/chi_polar:.6f}")
print(f"Barrier = {barrier:.3e} J/m3")
print(f"Barrier = {barrier*1e-27/qe*1e3:.1f} meV/nm3")
print(f"Polarization at barrier = {P_barrier*100:.2f} uC/cm2")
print(f"Field limit of nonpolar state = {E_up/MVcm:.2f} MV/cm")
print(f"Reverse field limit of polar state = {E_down/MVcm:.2f} MV/cm")
print(f"Rough breakdown field (input) = {E_break/MVcm:.1f} MV/cm")
print(f"Reverse limit / breakdown = {E_down/E_break:.2f}")
print(f"Lower limit of nonpolar phase = {T_low:.0f} K")
print(f"Upper limit of polar phase = {T_high:.0f} K")
for T, r in zip(T_use, ratio_T):
    print(f"chi ratio at {T:.0f} K = {r:.2f}")
print(f"Total permittivity, paraelectric = {eps_para:.1f} (relative)")
print(f"Total permittivity, polar = {eps_polar:.1f} (relative)")
print(f"Capacitance, paraelectric = {cap_para*100:.2f} uF/cm2")
print(f"Capacitance, polar = {cap_polar*100:.2f} uF/cm2")
print(f"Capacitance ratio = {cap_para/cap_polar:.2f}")
print(f"Probe amplitude = {V_probe*1e3:.0f} mV")
print(f"Probe field = {V_probe/thick/MVcm:.3f} MV/cm")
print(f"chi ratio with this probe = {ratio_probe:.4f}")
print(f"Built-in field along P = {E_bias/MVcm:.1f} MV/cm")
print(f"chi ratio in built-in field = {ratio_bias:.2f}")
print(f"Series oxide thickness = {t_ox*1e9:.0f} nm")
print(f"Series oxide permittivity = {k_ox:.1f} (relative)")
print(f"Depolarizing field at P0 = {-E_film/MVcm:.2f} MV/cm")
print(f"Increase of a by oxide = {shift:.3e} V m/C")
print(f"Coexistence lowered by oxide = {shift/a_slope:.0f} K")
print(f"dP/dV ratio at shifted coexistence = {ratio_stack:.5f}")
print(f"Grain volume = {volume*1e27:.0f} nm3")
print(f"Thermal rms P, nonpolar grain = {rms_para*100:.3f} uC/cm2")
print(f"Grain barrier / kT = {barrier_kT:.0f}")
print(f"Eighth-order strength g = {g:.2f} (dimensionless)")
print(f"chi ratio with eighth-order term = {ratio8:.4f}")
print("all assertions hold")
```

Printed output:

```
Input b = 1.20e+12 V m^5/C^3
Input c = 4.00e+13 V m^9/C^5
Input coexistence temperature = 360 K
Input slope da/dT = 2.50e+07 V m/(C K)
Input film thickness = 10 nm
Input background permittivity = 25 (relative)
a at coexistence = 6.750e+09 V m/C
Polar curvature F'' = 2.700e+10 V m/C
Spontaneous polarization P0 = 15.00 uC/cm2
Spontaneous polarization P0 = 0.1500 C/m2
chi paraelectric = 16.732 (dimensionless)
chi polar = 4.183 (dimensionless)
chi ratio from solved P(E) = 4.000000
Barrier = 1.125e+07 J/m3
Barrier = 70.2 meV/nm3
Polarization at barrier = 8.66 uC/cm2
Field limit of nonpolar state = 2.02 MV/cm
Reverse field limit of polar state = 2.80 MV/cm
Rough breakdown field (input) = 4.0 MV/cm
Reverse limit / breakdown = 0.70
Lower limit of nonpolar phase = 90 K
Upper limit of polar phase = 450 K
chi ratio at 300 K = 7.28
chi ratio at 350 K = 4.46
chi ratio at 370 K = 3.57
Total permittivity, paraelectric = 41.7 (relative)
Total permittivity, polar = 29.2 (relative)
Capacitance, paraelectric = 3.70 uF/cm2
Capacitance, polar = 2.58 uF/cm2
Capacitance ratio = 1.43
Probe amplitude = 50 mV
Probe field = 0.050 MV/cm
chi ratio with this probe = 4.0002
Built-in field along P = 0.5 MV/cm
chi ratio in built-in field = 4.57
Series oxide thickness = 1 nm
Series oxide permittivity = 3.9 (relative)
Depolarizing field at P0 = 2.65 MV/cm
Increase of a by oxide = 1.765e+09 V m/C
Coexistence lowered by oxide = 71 K
dP/dV ratio at shifted coexistence = 4.00000
Grain volume = 1000 nm3
Thermal rms P, nonpolar grain = 0.086 uC/cm2
Grain barrier / kT = 2263
Eighth-order strength g = 0.05 (dimensionless)
chi ratio with eighth-order term = 4.2000
all assertions hold
```
